# Scanning Silicon's Direction-Dependent Displacement Threshold When Defect Survival Can Reverse

## Choosing the next recoil energy

Suppose a recoil of 38 eV leaves a defect in silicon and one of 14 eV does not. Should the next expensive first-principles trajectory be placed at the midpoint, with half of the interval then discarded? That is bisection, and it is justified if survival, once it occurs, persists at every higher energy. If survival can reverse, the discarded half may contain the lowest damaging energy. The whole interval must then be scanned, and lower energies too, since recovery at 14 eV does not exclude damage below it.

Let $E$ be the initial kinetic energy of the struck atom and $\mathbf n$ its direction of motion. For a thermal initial state $s$, set $Y(E,\mathbf n;s)=1$ if a vacancy–interstitial pair, a Frenkel pair, is present after a stated observation time, and $Y=0$ otherwise. The quantity to map is

$$P(E,\mathbf n)=\langle Y(E,\mathbf n;s)\rangle_s .$$

It depends on temperature, observation time, cell, force model and defect criterion. A single threshold $E_d(\mathbf n)$ describes it fully only when $P$ is a step from 0 to 1. Otherwise a scan should report at least the lowest sampled energy with a survivor and the highest sampled energy without one.

Two force engines are used below. A short recoil in disilane, Si$_2$H$_6$, uses restricted Hartree–Fock (RHF) theory in the 3-21G basis and shows the first-principles step. The bulk scans use the classical Stillinger–Weber potential. Their energies are results of that model, not first-principles thresholds of silicon.

## The recoil and its numerical error

The nuclei move classically on the electronic ground-state energy $E_0(\mathbf R)$, so that $m_i\ddot{\mathbf r}_i=\mathbf F_i=-\nabla_iE_0$. Electronic excitation and stopping are left out. The struck atom's thermal velocity is replaced by

$$\mathbf v=\sqrt{2E/m}\,\mathbf n ,$$

which makes its kinetic energy $E$. Adding this velocity to the thermal one would instead introduce a cross term. Velocity Verlet then advances all atoms:

$$\mathbf v_{1/2}=\mathbf v_0+\frac{\Delta t}{2m}\mathbf F_0,\quad
\mathbf r_1=\mathbf r_0+\Delta t\,\mathbf v_{1/2},\quad
\mathbf v_1=\mathbf v_{1/2}+\frac{\Delta t}{2m}\mathbf F_1 .$$

In the recoil stage of the bulk runs $\Delta t$ is at most 1.5 fs and is shortened so that the fastest atom moves about 0.05 Å per step.

The kick gives the cell a momentum of magnitude $p=\sqrt{2mE}$, apart from the small thermal remainder. For $N$ equal atoms the centre of mass carries

$$\frac{p^2}{2Nm}=\frac{2mE}{2Nm}=\frac EN ,$$

leaving $E(1-1/N)$ for internal motion. At 38 eV and $N=216$ the difference is 0.18 eV. The mean displacement is subtracted before atoms are assigned to lattice sites; otherwise uniform drift could, in a long enough run, be mistaken for damage. At 38 eV it amounts to only about 0.2 Å in 300 fs.

The finite cell also retains the recoil's heat. If no energy is stored in defects and the vibrations are harmonic, kinetic and potential energy together rise by $3Nk_B\Delta T$, so $\Delta T\simeq E/(3Nk_B)$. This is about 680 K at 38 eV, on top of a starting temperature of 313 K. A larger cell reduces this heating and the interaction of the recoil with its periodic images.

### A first-principles recoil

In a head-on collision of two isolated equal masses, the reduced mass is $m/2$ and the initial relative speed is $\sqrt{2E/m}$. The energy available for compression is therefore

$$\frac12\,\frac m2\,\frac{2E}{m}=\frac E2 .$$

A 20 eV recoil can put 10 eV into the pair, so the force engine must be sound well inside the equilibrium bond length.

In disilane, one silicon atom was sent towards the other at 20 eV. After 8 fs their separation had fallen from 2.352 to 1.619 Å. The largest total-energy error at any step was 0.011 eV, or 0.06% of the recoil energy. At the final geometry the analytic force differed from a finite difference of energies by $5\times10^{-4}$ eV/Å. These tests check the integration and the consistency of forces with energies. They do not measure the error of RHF or of the small basis.

Rigid compression of the Si–Si bond from 2.352 to 1.70 Å costs 6.09 eV in RHF/3-21G and 4.33 eV in the Stillinger–Weber pair term, which is 29% less. The molecular value also contains interactions involving the hydrogen groups, so the difference is not a measured error of the bulk potential. Nor can it tell how far the bulk thresholds would shift with another engine, so they must be recalculated when the engine is changed.

For a bulk density-functional map, the engine supplies $E_0$ and $\mathbf F_i$ for a periodic supercell. Basis cutoff, $k$-points and self-consistency must be converged at compressed geometries as well as in the crystal. The pseudopotential needs checking against an all-electron calculation at the shortest distances reached. Broken bonds may require spin polarization.

## Bulk forces without a triplet loop

The Stillinger–Weber energy is

$$U=\sum_{i<j}\phi(r_{ij})+K\sum_i\sum_{j<k}h_{ij}h_{ik}
\left(\mathbf u_{ij}\cdot\mathbf u_{ik}+\tfrac13\right)^2,$$

where $K=\epsilon\lambda$ and $\mathbf u_{ij}$ points from $i$ to $j$. For $r<a\sigma$,

$$\phi=\epsilon A\left[B(\sigma/r)^4-1\right]e^{\sigma/(r-a\sigma)},\qquad
h=e^{\gamma\sigma/(r-a\sigma)},$$

and both vanish beyond. The silicon parameters are $\epsilon=2.1683$ eV, $\sigma=2.0951$ Å, $a=1.80$, $A=7.049556277$, $B=0.6022245584$, $\lambda=21.0$ and $\gamma=1.20$. The angular term vanishes at the tetrahedral cosine $-1/3$.

For one centre, define sums over its neighbours:

$$S=\sum_jh_j,\quad \mathbf V=\sum_jh_j\mathbf u_j,\quad
\mathsf T=\sum_jh_j\mathbf u_j\mathbf u_j^{\mathsf T},\quad Q=\sum_jh_j^2 .$$

Expanding the square gives $(\mathbf u_j\cdot\mathbf u_k)^2+\frac23\mathbf u_j\cdot\mathbf u_k+\frac19$. Summed over all ordered $j,k$ with weight $h_jh_k$, the three terms become $\mathsf T:\mathsf T$, $\frac23V^2$ and $\frac19S^2$. The unwanted terms $j=k$ have angular factor $(1+\frac13)^2=\frac{16}{9}$. Removing them and halving, because each pair was counted twice, gives

$$\sum_{j<k}h_jh_k\left(\mathbf u_j\cdot\mathbf u_k+\tfrac13\right)^2
=\tfrac12G,\qquad
G=\mathsf T:\mathsf T+\tfrac23V^2+\tfrac19S^2-\tfrac{16}{9}Q .$$

For the force, vary one neighbour vector $\mathbf d=r\mathbf u$. Then $\delta S=\delta h$, $\delta\mathbf V=\mathbf u\,\delta h+h\,\delta\mathbf u$, $\delta Q=2h\,\delta h$, and

$$\delta\mathsf T=\mathbf u\mathbf u^{\mathsf T}\delta h
+h(\delta\mathbf u\,\mathbf u^{\mathsf T}+\mathbf u\,\delta\mathbf u^{\mathsf T}).$$

Since $\mathsf T$ is symmetric, the last two terms contribute equally to $2\mathsf T:\delta\mathsf T$. Hence

$$\delta G=C\,\delta h+\mathbf w\cdot\delta\mathbf u,$$
$$C=2\mathbf u\cdot\mathsf T\mathbf u+\tfrac43\mathbf V\cdot\mathbf u+\tfrac29S-\tfrac{32}{9}h,\qquad
\mathbf w=4h\mathsf T\mathbf u+\tfrac43h\mathbf V .$$

A change of $\mathbf d$ along $\mathbf u$ alters the length, and the perpendicular part alters the direction: $\delta h=h'\mathbf u\cdot\delta\mathbf d$ and $\delta\mathbf u=(\mathsf I-\mathbf u\mathbf u^{\mathsf T})\delta\mathbf d/r$. Therefore

$$\mathbf g\equiv\frac{\partial G}{\partial\mathbf d}
=Ch'\mathbf u+\frac1r(\mathsf I-\mathbf u\mathbf u^{\mathsf T})\mathbf w .$$

Each pair belongs to two centres, and $\mathbf d_{ji}=-\mathbf d_{ij}$. The derivative of $U$ with respect to $\mathbf d_{ij}$ is thus

$$\mathbf D_{ij}=\phi'\mathbf u_{ij}+\tfrac K2\left[\mathbf g_i(\mathbf d_{ij})-\mathbf g_j(\mathbf d_{ji})\right].$$

Because $\mathbf d_{ij}=\mathbf r_j-\mathbf r_i$, the pair adds $+\mathbf D_{ij}$ to the force on $i$ and $-\mathbf D_{ij}$ to that on $j$. In a distorted crystal the moment energy agreed with an explicit triplet sum to about $10^{-12}$ eV, and the sampled force components agreed with finite differences to $3\times10^{-8}$ eV/Å.

## Directions that must be sampled

Take a site whose four neighbours lie along $[111]$, $[1\bar1\bar1]$, $[\bar11\bar1]$ and $[\bar1\bar11]$, a bar denoting a minus sign. Its point group $T_d$ has 24 operations: the six coordinate permutations, each combined with one of the four patterns that have an even number of sign changes. Inversion is absent: $[111]$ points at a neighbour and $[\bar1\bar1\bar1]$ away from it. Moving one atom by 0.6 Å in the otherwise perfect model crystal costs 4.70 eV along the first and 1.96 eV along the second.

Order the components of a generic direction by magnitude, then change signs in pairs until the two largest are positive. The sign of the smallest is then fixed, which gives one representative in

$$x\ge y\ge |z| .$$

This wedge covers $4\pi/24=\pi/6$ of solid angle. For a thermal ensemble and a cell that share the site symmetry, the spherical average of a mapped quantity $f$ is

$$\bar f=\frac{6}{\pi}\int_{\rm wedge}f(\mathbf n)\,d\Omega .$$

A full map needs directions throughout the wedge with solid-angle weights. The three directions scanned here, $[111]$, $[\bar1\bar1\bar1]$ and $[100]$, have 4, 4 and 6 equivalents. They are special directions and do not determine $\bar f$.

## How more energy can mean less damage

A damped particle shows that reversal needs neither randomness nor numerical error. Let a unit mass move in $V(x)=(x^2-1)^2$ with friction force $-\gamma\dot x$, in model units. The left well represents the recovered crystal and the right well a defect. The particle starts at $x=-1$, moving right with energy $E$. Multiplying the equation of motion by $\dot x$ gives

$$\frac{d}{dt}\left(\frac{\dot x^2}{2}+V\right)=-\gamma\dot x^2,
\qquad \Delta E_{\rm loss}=\gamma\int|\dot x|\,|dx| .$$

To leading order in $\gamma$, the loss can be evaluated on the undamped path at the barrier energy $V(0)=1$:

$$\dot x^2=2\left[1-(x^2-1)^2\right]=2x^2(2-x^2),\qquad
|\dot x|=\sqrt2\,|x|\sqrt{2-x^2}.$$

The first crossing requires energy 1 at the barrier plus the loss on the way from the minimum:

$$E_1=1+\gamma\sqrt2\int_0^1x\sqrt{2-x^2}\,dx
=1+\gamma\sqrt2\,\frac{2\sqrt2-1}{3},$$

since the antiderivative is $-(2-x^2)^{3/2}/3$. To cross back, the particle must also survive the trip from $x=0$ to the turning point $\sqrt2$ and back:

$$w=2\gamma\sqrt2\int_0^{\sqrt2}x\sqrt{2-x^2}\,dx
=2\gamma\sqrt2\,\frac{2\sqrt2}{3}=\frac{8\gamma}{3}.$$

By symmetry each further return costs the same at this order. The final well therefore alternates at $E_k=E_1+(k-1)w$.

For $\gamma=0.002$ the formulas give $E_1=1.00172$ and $w=0.00533$. Direct integration on an energy grid of spacing 0.00004 puts the first edges at 1.00172, 1.00712 and 1.01256. The spacings, 0.00540 and 0.00544, exceed $w$ by about 1% and 2%. The sign is expected: energy above the barrier raises the speed and lengthens the path, and so increases the loss.

Now bisect between 1.0000, which recovers, and 1.0164, which survives. The midpoint 1.0082 lies in the recovery band, so the lower half is discarded together with the window that opens at 1.0017. The search ends at 1.0126, the third edge.

As $\gamma\to0$ the windows narrow in proportion to $\gamma$. A thermal spread of launch energies that lies above $E_1$, stays close to the barrier and is much wider than $w$ then averages over bands of nearly equal width, and the survival probability approaches one half. Individual outcomes can thus alternate while their thermal average varies smoothly. The model proves that reversal is possible; it does not identify the mechanism in a particular silicon trajectory.

## The scan and its sampling error

1. Choose wedge directions, an energy grid and several independent thermal states.
2. Run every energy from each state, without stopping at the first survivor.
3. After the observation time, quench the cell and record both empty sites and stored energy.
4. Refine the grid around every change of outcome, and add thermal states where outcomes disagree.
5. Repeat selected runs with a smaller step, a larger cell and a longer observation time.

Empty sites are counted by assigning each atom to its nearest lattice site. The stored energy is that of the quenched cell minus that of the perfect crystal. The two detectors differ: a rearrangement of bonds can store energy while every site remains occupied.

A finite grid can miss a window. If the grid has spacing $\Delta E$ and a uniformly random offset, a window of width $w<\Delta E$ is hit for a fraction $w/\Delta E$ of the offsets. With a 4 eV spacing, a 1 eV window would be found one time in four.

Thermal sampling sets a separate limit. If the survival probability is $p$, then $m$ independent runs all fail to show a survivor with probability $(1-p)^m$. Setting this equal to $\alpha$ gives the one-sided upper limit at confidence $1-\alpha$:

$$p_{\rm up}=1-\alpha^{1/m}.$$

At 95% confidence, two recoveries in two runs give $p_{\rm up}=0.776$. By the same argument, two survivals in two runs show only that $p$ is at least 0.224. Lowering $p_{\rm up}$ to 0.10 takes $m\ge\ln0.05/\ln0.90=28.4$, hence 29 runs.

Integration error matters most near an edge, where a small disturbance can change the outcome. Between the start and end of the 300 fs bulk runs, total energy changed by at most 0.023 eV, or 0.6% of the grid spacing. This is reassuring but not sufficient, because a trajectory can be wrong while its energy is well conserved. Step 5 tests the outcome itself. Steps 4 and 5 were not carried out for the scans below.

## Reading the silicon scans

Two thermal states of the 216-atom cell were each used at eight energies from 10 to 38 eV. They were prepared by only 240 fs of motion from the perfect lattice with random velocities, so they only approximate thermal equilibrium. The table gives energies in eV; "damage" means a stored energy above 1 eV.

| Direction | Lowest with empty site | Highest without | Lowest with damage |
|---|---:|---:|---:|
| $[111]$ | 22 | 26 | 22 |
| $[\bar1\bar1\bar1]$ | 18 | 18 | 18 |
| $[100]$ | 22 | 22 | 22 |

Where the first two entries coincide, the two thermal states disagree at that energy. Along $[111]$ the second state reverses when judged at 300 fs: it has an empty site at 22 eV, none at 26 eV, and one again from 30 eV upward. Bisection of this sequence from 14 and 38 eV would try $(14+38)/2=26$ eV, find no Frenkel pair and discard the survivor at 22 eV.

The stored energy changes the reading of this reversal. The 26 eV run did not return to the perfect crystal: it retained 3.2 eV with every site occupied. Two other runs did the same, each storing 3.1 eV, along $[\bar1\bar1\bar1]$ at 18 eV and along $[100]$ at 22 eV. The similar energies suggest a common bond defect, but that is a conjecture, since the bonding was not analysed. Runs with an empty site stored 5.8 to 8.3 eV, and the remaining runs stored 0.0 eV to the printed precision. The quench was stopped after 100 steps, before full relaxation, so the energies of the damaged cells are somewhat too high and differences of a few tenths of an eV between them should not be interpreted.

If any stored energy above 1 eV counts as damage, the reversal disappears and the two thermal states agree at every sampled energy. On this grid, damage still present at 300 fs then first appears between 18 and 22 eV along $[111]$ and $[100]$, and between 14 and 18 eV along $[\bar1\bar1\bar1]$. The observed reversal is therefore one of Frenkel-pair survival to 300 fs, not of damage in general. Nor does it establish that the thermal average $P$ decreases: two survivors out of two at 22 eV and one out of two at 26 eV are compatible with a constant or rising probability.

These brackets apply to the Stillinger–Weber model, this cell and a 300 fs observation time. That time is too short to show that a pair is stable: in a cell heated by the recoil, a close pair can still recombine within the next picosecond. A longer run can therefore raise the brackets and can remove the reversal itself, which rests on the single 22 eV pair of the second state. The scan shows non-monotonic outcomes at a fixed short observation time, not a reversal of lasting damage in silicon. The complete survival sequences and stored energies are in the numerical output. For a first-principles map they can guide the initial grid, but the range should extend well beyond these brackets, and every outcome must be recomputed with first-principles forces.

## Values computed for the example and the checks

```
Bulk model lattice constant: 5.4309 angstrom; atoms: 216
Bulk model energy per atom: -4.3366 eV
Moment minus triplet energy: 1.1e-12 eV
Largest bulk force error: 3.2e-08 eV/angstrom
0.6 angstrom displacement, [111]: 4.702 eV
0.6 angstrom displacement, [-1-1-1]: 1.956 eV
Reversal model damping: 0.002 (model units)
Computed first three edges: [1.00172 1.00712 1.01256] (model units)
Formula first edge: 1.00172 (model units)
Formula edge spacing: 0.00533 (model units)
Bisection result: 1.01258 (model units)
Disilane RHF/3-21G recoil energy: 20.0 eV
Disilane recoil time: 8.0 fs
Si-Si distance, start: 2.352 angstrom
Si-Si distance, end: 1.619 angstrom
Disilane largest energy error: 0.0111 eV
Disilane force error: 4.7e-04 eV/angstrom
Rigid compression to 1.70 angstrom, RHF: 6.09 eV
Same compression, bulk-model pair term: 4.33 eV
Mean starting temperature: 313 K
Observation time before quench: 300 fs
Recoil energies: [10 14 18 22 26 30 34 38] eV
[111]: equivalent directions 4
  repeat 1, survival (1=yes): [0 0 0 1 1 1 1 1]
    stored energy: [0.  0.  0.  6.8 6.8 6.8 6.8 7.1] eV
  repeat 2, survival (1=yes): [0 0 0 1 0 1 1 1]
    stored energy: [0.  0.  0.  6.9 3.2 5.8 6.1 7. ] eV
  lowest survivor: 22 eV; highest recovery: 26 eV
  survival-to-recovery reversals: 1
[-1-1-1]: equivalent directions 4
  repeat 1, survival (1=yes): [0 0 1 1 1 1 1 1]
    stored energy: [0.  0.  6.6 7.1 6.9 7.1 6.4 6.3] eV
  repeat 2, survival (1=yes): [0 0 0 1 1 1 1 1]
    stored energy: [0.  0.  3.1 6.4 6.4 6.4 7.1 7.1] eV
  lowest survivor: 18 eV; highest recovery: 18 eV
  survival-to-recovery reversals: 0
[100]: equivalent directions 6
  repeat 1, survival (1=yes): [0 0 0 1 1 1 1 1]
    stored energy: [0.  0.  0.  7.  6.3 7.1 7.2 6.5] eV
  repeat 2, survival (1=yes): [0 0 0 0 1 1 1 1]
    stored energy: [0.  0.  0.  3.1 6.8 6.3 6.6 8.3] eV
  lowest survivor: 22 eV; highest recovery: 22 eV
  survival-to-recovery reversals: 0
Runs storing over 1 eV without an empty site: 3
Largest bulk energy drift: 0.023 eV
95% upper survival limit after 0 of 2: 0.776
Repeats for a 0.10 upper limit: 29
```
